# Neutron Reflection Amplitude of a Film from Three Known Reference Layers: a numerical check

```python
# RESULT UNDER TEST
# A film (with its backing) has complex reflection amplitude r. Three known
# lossless reference layers are put in front of it in turn, and only the
# reflectivities R_j are measured. With Sigma = (1+R)/(1-R),
#     Sigma_j = c_j*s0 - Re(g_j*s),   r = s/(1+s0),
#     s0 = (1+|r|^2)/(1-|r|^2),       s = 2r/(1-|r|^2),
#     c = (1+|b|^2)/(1-|b|^2),        g = 2b/(1-|b|^2),
# where b is the reference's reflection amplitude from the film side.
# k = q/2: normal wavenumber in the incident medium (silicon), nm^-1.
# SLD: scattering length density, nm^-2; absorption is a negative imaginary
# part. Waves travelling towards the film are exp(+ikz).
import numpy as np
from scipy.integrate import solve_ivp
from scipy.special import ndtr
from scipy import constants as const

PI = np.pi
SI = 2.1e-4                       # silicon, rough typical value
FILM = [(20.0, 6.0e-4), (10.0, 1.5e-4)]   # deuterated / ordinary polymer
AIR = 0.0
THICK = [5.0, 10.0, 15.0]         # nickel reference thicknesses, nm

# Nickel from rough handbook-size inputs
ni_density, ni_mass = 8.9, 58.7   # g/cm^3, g/mol
ni_b_fm, ni_moment = 10.3, 0.6    # fm, Bohr magnetons per atom
ni_number = ni_density / ni_mass * const.N_A * 1e-21      # atoms per nm^3
NI = ni_number * ni_b_fm * 1e-6
gyro = abs(const.value('neutron mag. mom. to nuclear magneton ratio'))
mag_length_fm = gyro * const.value('classical electron radius') * 1e15 / 2
NI_MAG = ni_number * ni_moment * mag_length_fm * 1e-6


def integrate_wave(k, segments, back):
    """Direct integration of the wave equation; returns r and flux T."""
    kb = np.sqrt(complex(k * k - 4 * PI * (back - SI)))
    y = np.array([1.0 + 0j, 1j * kb])
    for thickness, sld in reversed(segments):
        f = sld if callable(sld) else (lambda z, v=sld: v)

        def rhs(z, u, f=f):
            return np.array([u[1], -(k * k - 4 * PI * (f(z) - SI)) * u[0]])
        y = solve_ivp(rhs, (thickness, 0.0), y, method='DOP853',
                      rtol=1e-11, atol=1e-13).y[:, -1]
    forward = (y[0] + y[1] / (1j * k)) / 2
    backward = (y[0] - y[1] / (1j * k)) / 2
    return backward / forward, kb.real / k / abs(forward)**2


def carry_back(k, psi, dpsi, slabs):
    """Exact propagation of psi, psi' from rear to front of uniform slabs."""
    for thickness, sld in reversed(slabs):
        K = np.sqrt(k * k - 4 * PI * (sld - SI) + 0j)
        co, si = np.cos(K * thickness), np.sin(K * thickness)
        psi, dpsi = co * psi - si / K * dpsi, K * si * psi + co * dpsi
    return (1j * k * psi - dpsi) / (1j * k * psi + dpsi)


def slab_r(k, slabs, back=AIR):
    kb = np.sqrt(k * k - 4 * PI * (back - SI) + 0j)
    return carry_back(k, 1.0 + 0j, 1j * kb, slabs)


def coeff_from_b(b):
    return (1 + abs(b)**2) / (1 - abs(b)**2), 2 * b / (1 - abs(b)**2)


def coeff_uniform(k, d, sld):
    """Closed form for one uniform layer (also for imaginary K)."""
    K = np.sqrt(complex(k * k - 4 * PI * (sld - SI)))
    n, si, co = K / k, np.sin(K * d), np.cos(K * d)
    c = (1 + 0.5 * (n - 1 / n)**2 * si**2).real
    g_re = (-0.5 * (n**2 - n**-2) * si**2).real
    g_im = ((n - 1 / n) * si * co).real
    return c, g_re + 1j * g_im


def rows(coeffs):
    return np.array([[c, -g.real, g.imag] for c, g in coeffs])


def recover(R, A):
    R = np.asarray(R)
    x = np.linalg.solve(A, (1 + R) / (1 - R))
    return (x[1] + 1j * x[2]) / (1 + x[0]), x


def nickel_rows(k, sld=NI):
    return rows([coeff_uniform(k, d, sld) for d in THICK])


def rms_error(R, A, relative):
    """Linear propagation of independent relative errors of R into r."""
    R = np.asarray(R)
    r, x = recover(R, A)
    dx = np.linalg.inv(A) * (2 / (1 - R)**2)
    dr = (dx[1] + 1j * dx[2] - r * dx[0]) / (1 + x[0])
    return np.sqrt(np.sum(abs(dr)**2 * (relative * R)**2))


def determinant_formula(k):
    K = np.sqrt(complex(k * k - 4 * PI * (NI - SI)))
    n = K / k
    p = [K * d for d in THICK]
    value = (-0.5 * (n + 1 / n) * (n - 1 / n)**2 * np.sin(p[1] - p[0])
             * np.sin(p[2] - p[1]) * np.sin(p[2] - p[0]))
    return value.real


# Closed coefficients and determinant against direct integration,
# below and above the nickel edge
for k in (0.06, 0.12, 0.2, 0.29):
    numeric = []
    for d in THICK:
        b, T = integrate_wave(k, [(d, NI)], SI)
        assert abs(T + abs(b)**2 - 1) < 1e-8
        c, g = coeff_from_b(b)
        c2, g2 = coeff_uniform(k, d, NI)
        assert abs(c - c2) < 1e-7 and abs(g - g2) < 1e-7
        numeric.append((c, g))
    D = np.linalg.det(rows(numeric))
    assert abs(D - determinant_formula(k)) < 1e-6 * max(1, abs(D))

# Graded, absorbing film behind asymmetric two-slab references
def graded(z):
    return (3 + 2 * np.sin(0.2 * z) - 0.3j) * 1e-4


k = 0.17
r_graded, T_graded = integrate_wave(k, [(25.0, graded)], AIR)
assert 1 - abs(r_graded)**2 - T_graded > 1e-4      # it truly absorbs
R_set, c_set, c_wrong = [], [], []
for ref in ([(6.0, NI), (3.0, 0.5e-4)], [(11.0, NI), (4.0, 5e-4)],
            [(4.0, -1e-4), (12.0, NI)]):
    b, T_rear = integrate_wave(k, ref[::-1], SI)
    f, T_front = integrate_wave(k, ref, SI)
    assert abs(T_rear - T_front) < 1e-8
    R_set.append(abs(integrate_wave(k, ref + [(25.0, graded)], AIR)[0])**2)
    c_set.append(coeff_from_b(b))
    c_wrong.append(coeff_from_b(f))
general_error = abs(recover(R_set, rows(c_set))[0] - r_graded)
assert general_error < 1e-6
# the film-side amplitude is needed, not the beam-side one
assert abs(recover(R_set, rows(c_wrong))[0] - r_graded) > 1e-3

# Total reflection by a dense backing: every reflectivity is one
for d in THICK:
    r_total = integrate_wave(0.05, [(d, NI)] + FILM, 6.4e-4)[0]
    assert abs(abs(r_total)**2 - 1) < 1e-7

# Worked example
q = 0.4
k = q / 2
K_ni = np.sqrt(k * k - 4 * PI * (NI - SI))
r_true = integrate_wave(k, FILM, AIR)[0]
assert abs(r_true - slab_r(k, FILM)) < 1e-8
R = np.array([abs(integrate_wave(k, [(d, NI)] + FILM, AIR)[0])**2
              for d in THICK])
A = nickel_rows(k)
r_rec, x = recover(R, A)
assert abs(r_rec - r_true) < 1e-6
hyper = x[0]**2 - x[1]**2 - x[2]**2
assert abs(hyper - 1) < 1e-6

print(f"SLD Si {SI*1e4:.2f}, Ni {NI*1e4:.3f}, Ni magnetic "
      f"{NI_MAG*1e4:.3f} (1e-4 nm^-2)")
print(f"film: {FILM[0][0]:.0f} nm of {FILM[0][1]*1e4:.1f}, then "
      f"{FILM[1][0]:.0f} nm of {FILM[1][1]*1e4:.1f} (1e-4 nm^-2)")
print(f"q = {q:.2f} nm^-1, k = {k:.3f} nm^-1, K in Ni = {K_ni:.5f} nm^-1, "
      f"n = {K_ni/k:.5f}")
for d, row, Rj in zip(THICK, A, R):
    print(f"Ni {d:4.1f} nm: phase {K_ni*d:.4f} rad, c {row[0]:.6f}, "
          f"Re g {-row[1]:.6f}, Im g {row[2]:.6f}")
    print(f"    R {Rj:.7f}, Sigma {(1+Rj)/(1-Rj):.7f}")
print(f"determinant = {np.linalg.det(A):.6e}")
print(f"s0 = {x[0]:.7f}, Re s = {x[1]:.7f}, Im s = {x[2]:.7f}")
print(f"s0^2-|s|^2 = {hyper:.8f}")
print(f"r recovered = {r_rec.real:.6f} {r_rec.imag:+.6f} i")
print(f"r direct    = {r_true.real:.6f} {r_true.imag:+.6f} i")
print(f"|r| = {abs(r_rec):.6f}, phase = {np.angle(r_rec):.5f} rad = "
      f"{np.degrees(np.angle(r_rec)):.2f} deg, |r|^2 = {abs(r_rec)**2:.7f}")

# Two references leave a second passive amplitude
null = np.cross(A[0], A[1])
metric = np.array([1.0, -1.0, -1.0])
x_twin = x - 2 * np.sum(metric * x * null) / np.sum(metric * null**2) * null
twin = (x_twin[1] + 1j * x_twin[2]) / (1 + x_twin[0])
R_twin = np.array([abs(carry_back(k, 1 + twin, 1j * k * (1 - twin),
                                  [(d, NI)]))**2 for d in THICK])
assert abs(twin) < 1 and abs(twin - r_rec) > 1e-6
assert np.max(abs(R_twin[:2] - R[:2])) < 1e-8
assert abs(R_twin[2] - R[2]) > 1e-6
print(f"twin from Ni 5, 10 nm only = {twin.real:.6f} {twin.imag:+.6f} i")
print(f"twin would give R(15 nm) = {R_twin[2]:.7f}, true {R[2]:.7f}")

# Counting error: linear propagation against random trials
rms = rms_error(R, A, 0.01)
rng = np.random.default_rng(7)
noisy = R[:, None] * (1 + 0.01 * rng.standard_normal((3, 40000)))
r_noisy = recover(noisy, A)[0]
rms_trials = np.sqrt(np.mean(abs(r_noisy - r_true)**2))
assert abs(rms_trials / rms - 1) < 0.03    # sampling noise below 1 percent
print(f"1% error in each R: rms |dr| = {rms:.3e} (trials {rms_trials:.3e}),"
      f" {100*rms/abs(r_true):.2f}% of |r|")

# Blind point of the three thicknesses
q_blind = 2 * np.sqrt((PI / (THICK[2] - THICK[0]))**2 + 4 * PI * (NI - SI))
blind_rows = rows([coeff_from_b(integrate_wave(q_blind / 2, [(d, NI)], SI)[0])
                   for d in THICK])
assert abs(np.linalg.det(blind_rows)) < 1e-8
assert abs(determinant_formula(0.9 * q_blind / 2)) > 1e-5
print(f"first phase-coincidence blind point q* = {q_blind:.4f} nm^-1")

print("q (nm^-1) | r recovered | linear estimate of rms |dr| for 1% errors in R")
for qq in (0.10, 0.20, 0.30, 0.40, 0.50, 0.60, 0.65):
    kk = qq / 2
    RR = [abs(integrate_wave(kk, [(d, NI)] + FILM, AIR)[0])**2
          for d in THICK]
    AA = nickel_rows(kk)
    rr = recover(RR, AA)[0]
    assert abs(rr - slab_r(kk, FILM)) < 1e-5
    print(f"{qq:.2f} | {rr.real:+.5f} {rr.imag:+.5f} i | "
          f"{rms_error(RR, AA, 0.01):.2e}")

# Effects left out of the ideal model, at the example's q
def report(label, reflectivities):
    error = abs(recover(reflectivities, A)[0] - r_true)
    print(f"{label}: |dr| = {error:.2e}, {100*error/abs(r_true):.2f}% of |r|")


wavelength = 0.5                               # nm
barn = 1e-10                                   # nm^2
loss_section = (4.5 * wavelength / 0.18 + 5.2) * barn   # rough Ni values
ni_loss = ni_number * loss_section / (2 * wavelength)
print(f"Ni loss SLD at {wavelength} nm wavelength = {ni_loss:.2e} nm^-2")
report("Ni absorption and incoherent loss",
       [abs(slab_r(k, [(d, NI - 1j * ni_loss)] + FILM))**2 for d in THICK])

R_up = [abs(slab_r(k, [(d, NI + NI_MAG)] + FILM))**2 for d in THICK]
R_down = [abs(slab_r(k, [(d, NI - NI_MAG)] + FILM))**2 for d in THICK]
report("saturated Ni, unpolarized beam, magnetism ignored",
       (np.array(R_up) + np.array(R_down)) / 2)
r_up = recover(R_up, nickel_rows(k, NI + NI_MAG))[0]
assert abs(r_up - r_true) < 1e-7
print(f"same, spin-up beam and spin-up SLD: |dr| = {abs(r_up-r_true):.1e}")


def rough_R(d, sigma, step=0.05):
    count = int(round((d + 6.0) / step))
    z = -d - 3.0 + (np.arange(count) + 0.5) * step
    sld = (SI + (NI - SI) * ndtr((z + d) / sigma)
           + (FILM[0][1] - NI) * ndtr(z / sigma))
    slabs = [(step, v) for v in sld]
    return abs(slab_r(k, slabs + [(FILM[0][0] - 3.0, FILM[0][1]), FILM[1]]))**2


assert abs(rough_R(10.0, 1e-6) - R[1]) < 1e-8
report("0.5 nm roughness of both Ni faces", [rough_R(d, 0.5) for d in THICK])

nodes, weights = np.polynomial.hermite_e.hermegauss(15)
weights = weights / weights.sum()
report("2% (rms) spread of q",
       [np.sum(weights * abs(slab_r(k * (1 + 0.02 * nodes),
                                    [(d, NI)] + FILM))**2) for d in THICK])
report("10 nm Ni layer really 10.2 nm",
       [abs(slab_r(k, [(d, NI)] + FILM))**2 for d in (5.0, 10.2, 15.0)])
thicker = [(1.01 * t, v) for t, v in FILM]
report("film 1% thicker on the third wafer",
       [abs(slab_r(k, [(d, NI)] + f))**2
        for d, f in zip(THICK, (FILM, FILM, thicker))])

print("all assertions hold")
```

It prints:

```
SLD Si 2.10, Ni 9.405, Ni magnetic 1.477 (1e-4 nm^-2)
film: 20 nm of 6.0, then 10 nm of 1.5 (1e-4 nm^-2)
q = 0.40 nm^-1, k = 0.200 nm^-1, K in Ni = 0.17556 nm^-1, n = 0.87779
Ni  5.0 nm: phase 0.8778 rad, c 1.020226, Re g 0.156048, Im g -0.128489
    R 0.0119067, Sigma 1.0241003
Ni 10.0 nm: phase 1.7556 rad, c 1.033019, Re g 0.254752, Im g 0.047217
    R 0.0125014, Sigma 1.0253194
Ni 15.0 nm: phase 2.6334 rad, c 1.008092, Re g 0.062433, Im g 0.111138
    R 0.0012111, Sigma 1.0024252
determinant = -4.010103e-02
s0 = 1.0016541, Re s = 0.0275702, Im s = -0.0505049
s0^2-|s|^2 = 1.00000000
r recovered = 0.013774 -0.025232 i
r direct    = 0.013774 -0.025232 i
|r| = 0.028746, phase = -1.07111 rad = -61.37 deg, |r|^2 = 0.0008263
twin from Ni 5, 10 nm only = 0.184196 +0.068994 i
twin would give R(15 nm) = 0.0390444, true 0.0012111
1% error in each R: rms |dr| = 1.036e-03 (trials 1.037e-03), 3.60% of |r|
first phase-coincidence blind point q* = 0.6569 nm^-1
q (nm^-1) | r recovered | linear estimate of rms |dr| for 1% errors in R
0.10 | -0.02927 -0.79865 i | 1.27e+01
0.20 | +0.32640 -0.01255 i | 2.87e-02
0.30 | +0.03192 +0.04061 i | 3.51e-03
0.40 | +0.01377 -0.02523 i | 1.04e-03
0.50 | +0.04691 -0.00238 i | 2.64e-04
0.60 | +0.00190 +0.01728 i | 1.03e-03
0.65 | -0.00576 -0.00333 i | 1.14e-02
Ni loss SLD at 0.5 nm wavelength = 1.62e-07 nm^-2
Ni absorption and incoherent loss: |dr| = 1.40e-05, 0.05% of |r|
saturated Ni, unpolarized beam, magnetism ignored: |dr| = 4.05e-03, 14.07% of |r|
same, spin-up beam and spin-up SLD: |dr| = 1.4e-13
0.5 nm roughness of both Ni faces: |dr| = 1.48e-03, 5.16% of |r|
2% (rms) spread of q: |dr| = 1.29e-03, 4.47% of |r|
10 nm Ni layer really 10.2 nm: |dr| = 2.58e-03, 8.99% of |r|
film 1% thicker on the third wafer: |dr| = 7.56e-04, 2.63% of |r|
all assertions hold
```
